# Trapping of inclined threading lines by the walls of a trench

## Problem

Once a crystalline film on a substrate with a different lattice parameter is too thick to stay fully strained, it can contain threading dislocations: lines that start near the interface and rise through the film. If the film is grown in a trench with amorphous walls, a line that reaches a wall can end there, and the material above is spared.

Consider a diamond-cubic film with a (001) surface. It fills a trench of width $w$, height $h$ and length $L$, with vertical walls and the long side along $[110]$. The lines are straight and start on the trench floor. A line is called trapped if it meets a wall below the trench top. All inclinations are measured from the substrate plane.

**(a)** Find the inclination $\theta$ of the $\{111\}$ planes that contain the trench direction, and show that the line $[1\bar12]$ rises at this angle and heads straight for a side wall.

**(b)** A line of this kind has a wall ahead of it at a horizontal distance of at most one width. Show that trapping is guaranteed, wherever on the floor the line starts, if and only if $h/w>\sqrt2$, or about 1.41.

**(c)** Does the inclination of 54.7° alone guarantee trapping at this ratio?

**(d)** For $w=200$ nm, $h=500$ nm and $L=10000$ nm, find the highest trapping point, the height left clear above it and the limit below which the width must stay for the full height $h$ to guarantee trapping. Judge how far the simplifications matter.

## Hints

1. The angle between two planes is the angle between their normals. For the line, compare its vertical component with the length of its horizontal part.
2. Write the height at which the line meets the wall as a function of its starting point. Then look for the least favourable start.
3. "If and only if" needs two arguments: above the bound no line escapes, and at or below it at least one does.
4. For (c), list the four upward directions $[\pm1,\pm1,2]$ and ask where each one is heading.

## Solution

### (a) The angle

Take $x$ across the trench along $[1\bar10]$, $y$ along the trench $[110]$, and $z$ upward along $[001]$. The plane with normal $\mathbf n=[\bar111]$ contains the trench direction, because

$$\mathbf n\cdot[110]=-1+1+0=0 .$$

Its angle to the substrate is the angle between $\mathbf n$ and $[001]$:

$$\cos\theta=\frac{\mathbf n\cdot[001]}{|\mathbf n|}=\frac1{\sqrt3},\qquad \sin\theta=\sqrt{1-\tfrac13}=\sqrt{\tfrac23},\qquad \tan\theta=\frac{\sqrt{2/3}}{\sqrt{1/3}}=\sqrt2 .$$

Hence $\theta=54.7°$. The other $\{111\}$ plane containing $[110]$ is the mirror image of this one and has the same inclination.

The line $[1\bar12]$ lies in the plane, since $\mathbf n\cdot[1\bar12]=-1-1+2=0$. Its horizontal part $[1\bar10]$ has length $\sqrt2$ and its vertical part has length 2, so its slope is $2/\sqrt2=\sqrt2=\tan\theta$. The horizontal part points along $x$, which is the normal of the side walls. The line therefore heads straight for a wall.

### (b) The critical ratio

Let the floor extend over $0\le x\le w$, and let the line start at $x_0$ and head towards the wall at $x=w$. The opposite heading follows by reflection. While the line rises by $z$ it advances by $z/\tan\theta$, so

$$x(z)=x_0+\frac{z}{\tan\theta}.$$

Setting $x=w$ gives the height of the meeting point:

$$z_{\rm hit}=(w-x_0)\tan\theta .$$

This height falls as $x_0$ grows. It is largest for $x_0=0$, where the line starts at the foot of the opposite wall and has one full width to cross:

$$z_{\max}=w\tan\theta=\sqrt2\,w .$$

*Sufficiency.* If $h>\sqrt2\,w$, then $z_{\rm hit}\le z_{\max}<h$ for every starting point, and every such line is trapped.

*Necessity.* If $h\le\sqrt2\,w$, the line from $x_0=0$ does not meet the wall below the top. At equality it arrives at the top corner, which does not count as trapped. Trapping is then not guaranteed, although lines that start closer to the wall ahead may still be caught.

Together,

$$\boxed{\;\frac hw>\tan\theta=\sqrt2\approx1.41\;}$$

The figure 1.41 is rounded down, so a ratio of 1.41 itself just fails. With $w=200$ nm it means $h=282$ nm. The least favourable line has then advanced by $282/1.4142=199.4$ nm at the top and misses the wall by 0.6 nm. A gap of atomic size has no practical weight in a model of ideal straight lines and smooth walls, but it shows on which side of the bound 1.41 lies.

### (c) The heading matters too

The inclination alone guarantees nothing. The four upward directions $[\pm1,\pm1,2]$ all rise at 54.7°, but they fall into two pairs:

- $[1\bar12]$ and $[\bar112]$ have horizontal parts along $\pm x$ and head for the side walls.
- $[112]$ and $[\bar1\bar12]$ have horizontal parts along $\pm y$. Their $x$ never changes, so they meet no side wall, however deep the trench.

Only an end wall can stop the second pair. The argument of part (b) applies with $L$ in place of $w$, so a guarantee for these lines needs $h/L>\sqrt2$. The result of part (b) therefore holds for lines that head straight for a side wall, and the phrase "at most one width" in the problem carries that condition.

### (d) Numbers

The ratio is $h/w=500/200=2.50$, well above 1.41. The highest trapping point is

$$z_{\max}=1.4142\times200\ \text{nm}=282.8\ \text{nm}.$$

As a check that does not use this formula, points were followed in small steps along $[1\bar12]$ from several places on the floor, both edges included, and the trench height was varied until all lines just met a wall. This gave 282.9 nm.

The height left clear of these lines is $500-282.8=217.2$ nm. The longest trapped line parallel to $[1\bar12]$ measures $w/\cos\theta=\sqrt3\times200=346.4$ nm. The limit on the width for the full height of 500 nm is found by solving the condition for $w$:

$$w<\frac{h}{\sqrt2}=\frac{500\ \text{nm}}{1.4142}=353.6\ \text{nm}.$$

The guarantee leaves out the lines that run along the trench. Such a line is stopped only if it starts within $h/\sqrt2=353.6$ nm of the end wall ahead. For starts spread evenly over the length, this is a fraction $353.6/10000$, or 3.5 %, and the rest reach the top. Stopping all of them would take a height above $\sqrt2\,L$, or about 14142 nm. A short hole is the better remedy: if both horizontal dimensions are below 353.6 nm, both pairs of part (c) are trapped.

Three further effects change the critical ratio itself. Each is taken alone, in an otherwise unchanged trench; the first two are worked out for the line $[1\bar12]$.

*Leaning walls.* Let both walls lean outward by an angle $\beta<90°-\theta$ from the vertical, with $w$ measured at the floor. At a larger lean the line would never reach the wall. The wall ahead is then at $x=w+z\tan\beta$. The line from $x_0=0$ meets it when

$$\frac{z}{\tan\theta}=w+z\tan\beta\quad\Rightarrow\quad z\left(\frac1{\tan\theta}-\tan\beta\right)=w\quad\Rightarrow\quad \frac zw=\frac{\tan\theta}{1-\tan\theta\tan\beta}.$$

For $\beta=2°$ the critical ratio is 1.488, and the highest trapping point moves up to 297.5 nm.

*Residual strain.* Suppose the film keeps an equal in-plane strain $\varepsilon$ in both directions and is free of vertical stress. Then $C_{11}\varepsilon_\perp+2C_{12}\varepsilon=0$, so $\varepsilon_\perp=-2(C_{12}/C_{11})\varepsilon$. The vertical part of the line is stretched by $1+\varepsilon_\perp$ and the horizontal part by $1+\varepsilon$, so the slope becomes $\sqrt2\,(1+\varepsilon_\perp)/(1+\varepsilon)$. With the rough values $\varepsilon=0.2$ % (tension) and $C_{12}/C_{11}=0.37$, the critical ratio changes by $-0.35$ %, to 1.409. This is negligible here.

*Steeper lines.* A line heading straight for the wall at inclination $\alpha$ needs $h/w>\tan\alpha$, by the same steps as in part (b). A ratio of 2.50 therefore traps inclinations below $\arctan2.50=68.2°$, which leaves a margin of 13.5° above $\theta$. A vertical line is never trapped by vertical walls.

**Comparison with real trenches.** The dimensions are rough typical values for germanium grown in silicon-oxide trenches on silicon, where the lattice mismatch is about 4 %. For such a trench the model predicts a clear upper layer of roughly 200 nm, as far as lines heading straight for the side walls at 54.7° are concerned. One assumption open to doubt is that the lines stay straight, because a growing crystal surface with inclined facets can redirect them. The margin of 13.5° states how much steepening the example tolerates for lines that still head straight for a side wall; it does not cover lines that are also turned towards the trench direction. The model also assumes that every line starts on the floor. One that starts at height $z_0$ can reach $z_0+\sqrt2\,w$, so its starting height must be added to the requirement. As a design rule, $h/w>\sqrt2$ thus presumes vertical walls and straight lines that start on the floor and rise within a $\{111\}$ plane containing the trench direction (see Variation 1). Lines in the other $\{111\}$ planes may approach a side wall so slowly that they need a much deeper trench.

## Variation 1: a line that approaches the wall obliquely

*A line has inclination $\alpha$, and its horizontal projection makes an angle $\varphi$ with the wall normal. What ratio guarantees trapping? Apply the result to $[101]$.*

While rising by $z$ the line runs a horizontal distance $z/\tan\alpha$, of which the part $z|\cos\varphi|/\tan\alpha$ leads across the trench. In the least favourable case this part must cover the full width below the top, so

$$\frac hw>\frac{\tan\alpha}{|\cos\varphi|}.$$

For $\varphi=0$ and $\alpha=\theta$ this is the result of part (b). As $\varphi\to90°$ the bound grows without limit, in agreement with part (c).

The line $[101]$ has equal horizontal and vertical parts, so $\alpha=45°$. Its horizontal part $[100]$ makes an angle of 45° with $[1\bar10]$. The bound is $1/\cos45°=\sqrt2$, the same as before: the gentler slope is offset by the oblique path.

The agreement has a geometrical reason. Every line in the plane of part (a) can be written as $a[110]+b[1\bar12]$. The first term adds nothing to $x$ or $z$. The second contributes $\sqrt2\,b$ to $x$ and $2b$ to $z$. Hence $z/x=\sqrt2$ for every rising line in this plane, whatever the value of $a$, and $[101]$ is the case $a=b=\tfrac12$.

The two kinds of line respond differently if the trench is turned by 2° from $[110]$. For $[1\bar12]$, $\varphi$ changes from 0 to 2°, and the bound rises only to $\sqrt2/\cos2°=1.415$. For the less favourable of the 45° lines, $\varphi$ becomes 47°, and the bound rises to $1/\cos47°=1.466$.

## Variation 2: a trench that is too wide

*The height stays at 500 nm, but the width is 400 nm. What fraction of the lines parallel to $[1\bar12]$ is trapped, if their starting points are spread evenly over the floor?*

The ratio is $500/400=1.25$, below the bound; a guarantee would need $1.4142\times400=565.7$ nm of height. By part (b), a line is trapped if $(w-x_0)\tan\theta<h$, that is, if it starts within $h/\tan\theta$ of the wall ahead. For $h\le w\tan\theta$ the trapped fraction is this distance divided by the width:

$$f=\frac{h}{w\tan\theta}=\frac{500}{565.7}=0.884 .$$

Following 1000 evenly spaced lines step by step also gives 0.884. The escaping lines start in a strip of width $400-353.6=46.4$ nm next to the wall behind them.

The fraction reaches 1 at $h/w=\sqrt2$ and stays there for deeper trenches. For a very wide trench it falls as $1/w$. Crossing the bound therefore causes no sudden failure: just below it, the guarantee is lost, but only a few lines escape. Most of the values on this sheet are printed by the program.

## Values computed for the example and the checks

```
Inclination theta: 54.7356 deg
tan(theta), critical height/width: 1.4142
tan of the rounded angle 54.7 deg: 1.4124
Trench height h: 500 nm
Trench width w: 200 nm
Trench length L: 10000 nm
Ratio h/w: 2.50
Highest trapping point, formula: 282.8 nm
Highest trapping point, marching: 282.9 nm
Clear height above it: 217.2 nm
Length of longest trapped line: 346.4 nm
Width limit for this height: 353.6 nm
Gap to wall at the top if h/w = 1.41: 0.60 nm
Wide trench, width: 400 nm
Wide trench, h/w: 1.25
Wide trench, height needed: 565.7 nm
Wide trench, trapped fraction, formula: 0.884
Wide trench, trapped fraction, marching: 0.884
<011> lines, mean critical h/w, marching: 1.414
Upward (+-1,+-1,2) lines that meet side walls: 2 of 4
Lines along trench stopped by end wall: 3.5 %
Same, marching: 3.5 %
Height to stop all lines along trench: 14142 nm
Outward wall lean: 2.0 deg
Critical h/w with leaning walls: 1.488
Highest trapping point, leaning walls: 297.5 nm
Trench turned from [110] by: 2.0 deg
Critical h/w, turned, 54.7 deg line: 1.4151
Critical h/w, turned, worst <011> line: 1.466
Residual in-plane strain (rough): 0.2 %
Elastic ratio C12/C11 (rough): 0.37
Critical h/w with strain: 1.4093
Change of critical h/w by strain: -0.35 %
Steepest inclination still trapped: 68.2 deg
Margin above theta: 13.5 deg
```
